# Why As4 gives GaAs at most half its arsenic: a numerical check

```python
"""
Sticking of As4 on GaAs by a pair reaction in a mobile precursor layer.

Result under test, for a surface with ample free Ga:
    S = 4 u / (1 + sqrt(1 + 4 (2 - q) u))**2,   u = k_r J / k_d**2
S    As atoms built into the crystal / As atoms arriving
J    As4 flux; n precursor density; k_d desorption rate
k_r  pair constant: k_r n**2 events per area and time; each event takes
     two As4, builds in four As atoms and releases one As4
q    probability that the released As4 re-enters the precursor layer
     (q = 0 gives the limit 1/2)
With Ga flux J_Ga the sticking is min(S, J_Ga / (4 J)).
Pair correlations on a lattice replace k_r by phi * k_r.
Lengths are in nm, energies in eV, times in s.
"""
import math
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import ellipkm1


def sticking(u, q=0.0):
    return 4 * u / (1 + math.sqrt(1 + 4 * (2 - q) * u)) ** 2


def least_flux(ga_flux, k_d, k_r):
    return ga_flux / 2 + k_d * math.sqrt(ga_flux / (4 * k_r))


def correlation_factor(eps):
    complement = eps * (2 + eps) / (1 + eps) ** 2
    return math.pi * (1 + eps) / (2 * ellipkm1(complement)) - eps


def correlated_state(flux, k_d, hop, site_area):
    """Precursor density, phi and sticking with pair correlations."""
    def excess(log_n):
        n = math.exp(log_n)
        phi = correlation_factor(flux / (n * hop))
        return (k_d * n + 2 * phi * hop * site_area * n * n) / flux - 1
    k_r = hop * site_area
    root = math.sqrt(1 + 8 * k_r * flux / k_d ** 2)
    n_low = 2 * flux / (k_d * (1 + root))
    log_n = brentq(excess, math.log(n_low * 0.99),
                   math.log(flux / k_d * 1.01), xtol=1e-12)
    n = math.exp(log_n)
    phi = correlation_factor(flux / (n * hop))
    return n, phi, phi * k_r * n * n / flux


# ---- Test 1: stationary master equation for the number of precursors ----
def master_sticking(arrival, desorb, pair, q=0.0, single=0.0, top=900):
    number = np.arange(top + 1, dtype=float)
    gen = np.zeros((top + 1, top + 1))

    def add(start, end, rate):
        gen[end, start] += rate
        gen[start, start] -= rate
    for k in range(top + 1):
        if k < top:
            add(k, k + 1, arrival)
        if k > 0:
            add(k, k - 1, (desorb + single) * k)
        if k > 1:
            add(k, k - 2, (1 - q) * pair * k * (k - 1))
            add(k, k - 1, q * pair * k * (k - 1))
    gen[0, :] = 1.0
    right = np.zeros(top + 1)
    right[0] = 1.0
    prob = np.linalg.solve(gen, right)
    assert abs(prob[-1]) < 1e-8
    atoms = 4 * pair * (prob @ (number * (number - 1)))
    atoms += 2 * single * (prob @ number)
    return atoms / (4 * arrival)


ARRIVAL = 600.0
master_rows = []
for q in (0.0, 0.5, 1.0):
    for u in (0.1, 1.0, 10.0, 1e4):
        counted = master_sticking(ARRIVAL, 1.0, u / ARRIVAL, q)
        # finite particle number leaves corrections of order 1/N
        assert abs(counted - sticking(u, q)) < 0.003, (q, u, counted)
        if u == 1e4:
            master_rows.append((q, counted, 1 / (2 - q)))
            assert abs(counted - 1 / (2 - q)) < 0.015

# flux doubling: pair reaction against one-molecule dissociation
pair_const = 0.001 / 300
pair_ratio = (master_sticking(600.0, 1.0, pair_const)
              / master_sticking(300.0, 1.0, pair_const))
single_low = master_sticking(300.0, 1.0, 0.0, single=2.0)
single_high = master_sticking(600.0, 1.0, 0.0, single=2.0)
assert abs(pair_ratio - 2) < 0.02
assert abs(single_high / single_low - 1) < 1e-6
assert abs(single_high - 0.5 * 2.0 / (2.0 + 1.0)) < 1e-6

# ---- Test 2: limits, from a numerical root of the balance equation ----
def balance_sticking(u):
    y = brentq(lambda v: v + 2 * u * v * v - 1, 0, 1, xtol=1e-15)
    return u * y * y


assert abs(balance_sticking(1e-3) - (1e-3 - 4e-6)) < 3e-8
assert abs(balance_sticking(1e6) - (0.5 - 1 / math.sqrt(8e6))) < 1e-6
assert abs(balance_sticking(1.0) - 0.25) < 1e-12

# ---- Test 3: finite Ga supply, by time integration ----
def supplied_sticking(flux, ga_flux, power):
    def rates(t, state):
        n, free_ga = state
        active = max(free_ga, 0.0) / (1 + max(free_ga, 0.0))
        events = active ** power * n * n
        return [flux - n - 2 * events, ga_flux - 4 * events]
    run = solve_ivp(rates, (0, 2e4), [0.0, 0.1], method="BDF",
                    rtol=1e-8, atol=1e-10)
    assert run.success
    n, free_ga = run.y[:, -1]
    return (free_ga / (1 + free_ga)) ** power * n * n / flux


for power in (1, 2):
    for ga_flux in (2.0, 6.0):
        found = supplied_sticking(3.0, ga_flux, power)
        law = min(sticking(3.0), ga_flux / 12.0)
        assert abs(found - law) < 5e-4, (power, ga_flux, found, law)

# ---- Test 4: lattice integral behind the correlation factor ----
def quadrature_factor(eps):
    def integrand(log_k):
        k = math.exp(log_k)
        gap = eps + math.sin(k / 2) ** 2
        return k / math.sqrt(gap * (gap + 1))
    # a = 1/2 + gap, so a**2 - 1/4 = gap * (gap + 1)
    value = quad(integrand, math.log(1e-12), math.log(math.pi),
                 limit=300, epsabs=1e-11)[0] / math.pi
    return 1 / value - eps


for eps in (1e-6, 1e-3, 0.1):
    assert abs(quadrature_factor(eps) - correlation_factor(eps)) < 1e-6
log_form = math.pi / math.log(8 / 1e-6)
assert abs(log_form / correlation_factor(1e-6) - 1) < 1e-4


# ---- Test 5: lattice Monte Carlo with hopping and pair reaction ----
def lattice_sticking(side, hop, desorb, site_flux, arrivals, seed):
    rng = random.Random(seed)
    draw = rng.random
    sites = side * side
    index_at = [-1] * sites
    molecules = []
    total_flux = site_flux * sites
    leave = hop + desorb
    warmup = arrivals // 10
    arrived = events = 0

    def remove(i):
        index_at[molecules[i]] = -1
        last = molecules.pop()
        if i < len(molecules):
            molecules[i] = last
            index_at[last] = i

    while arrived < arrivals + warmup:
        count = len(molecules)
        x = draw() * (total_flux + count * leave) - total_flux
        if x < 0 or count == 0:
            site = int(draw() * sites)
            while index_at[site] >= 0:
                site = int(draw() * sites)
            index_at[site] = count
            molecules.append(site)
            arrived += 1
            continue
        i = min(int(x / leave), count - 1)
        if draw() * leave < desorb:
            remove(i)
            continue
        old = molecules[i]
        row, col = divmod(old, side)
        way = int(draw() * 4)
        if way == 0:
            row = (row + 1) % side
        elif way == 1:
            row = (row - 1) % side
        elif way == 2:
            col = (col + 1) % side
        else:
            col = (col - 1) % side
        new = row * side + col
        j = index_at[new]
        if j < 0:
            index_at[old] = -1
            index_at[new] = i
            molecules[i] = new
        else:
            remove(max(i, j))
            remove(min(i, j))
            if arrived > warmup:
                events += 1
    return events / arrivals


mc_flux, mc_desorb = 1e-4, 0.01
mc_found = lattice_sticking(200, 1.0, mc_desorb, mc_flux, 35000, 7)
mc_theory = correlated_state(mc_flux, mc_desorb, 1.0, 1.0)
mc_plain = sticking(mc_flux / mc_desorb ** 2)
# sampling error is near 0.002; the pair closure adds a similar error
assert abs(mc_found - mc_theory[2]) < 0.012, (mc_found, mc_theory)
assert mc_plain - mc_found > 0.03

# ---- Worked example: GaAs growth, round model parameters ----
temperature = 850.0
attempt = 1e13
e_desorb, e_hop = 1.4, 0.3
lattice_constant = 0.565
growth_rate = 1.0
k_b = const.k / const.e
site_area = lattice_constant ** 2 / 2
ga_flux = growth_rate / site_area


def rates_at(temp, barrier=e_desorb):
    k_d = attempt * math.exp(-barrier / (k_b * temp))
    hop = attempt * math.exp(-e_hop / (k_b * temp))
    return k_d, hop, hop * site_area


k_d, hop, k_r = rates_at(temperature)
j_min = least_flux(ga_flux, k_d, k_r)
j_root = brentq(lambda j: 4 * j * sticking(k_r * j / k_d ** 2) - ga_flux,
                ga_flux / 2, 100 * ga_flux)
assert abs(j_min / j_root - 1) < 1e-9
s_peak = sticking(k_r * j_min / k_d ** 2)
n_peak = math.sqrt(ga_flux / (4 * k_r))
lifetime = n_peak / j_min
diffusion_length = math.sqrt(hop * site_area / 4 * lifetime)
terrace = lattice_constant / 2 / math.tan(math.radians(0.1))


def correlated_least_flux(demand):
    return brentq(lambda j: 4 * j * correlated_state(
        j, k_d, hop, site_area)[2] - demand, demand / 2, 100 * demand)


j_corr = correlated_least_flux(ga_flux)
n_corr, phi_corr, s_corr = correlated_state(j_corr, k_d, hop, site_area)
as4_mass = 4 * 74.9216 * const.atomic_mass


def pressure_torr(flux):
    thermal = math.sqrt(2 * math.pi * as4_mass * const.k * 300.0)
    return flux * 1e18 * thermal / const.torr


hot_k_d, hot_hop, hot_k_r = rates_at(temperature + 10)
j_hot = least_flux(ga_flux, hot_k_d, hot_k_r)
as_loss = 0.1
j_loss = least_flux(ga_flux + as_loss / site_area, k_d, k_r)
needed = k_b * temperature * math.log(attempt / math.sqrt(k_r * j_min))
needed_k_d = rates_at(temperature, needed)[0]
assert abs(balance_sticking(k_r * j_min / needed_k_d ** 2) - 0.25) < 1e-9
weak_k_d = rates_at(temperature, 0.4)[0]
s_weak = sticking(k_r * j_min / weak_k_d ** 2)

print("TESTS ON MODEL SYSTEMS")
for q, counted, limit in master_rows:
    print(f"recapture q={q:.1f}, u=1e4: S={counted:.4f}, limit {limit:.4f}")
print(f"flux doubled, pair reaction: S ratio {pair_ratio:.3f}")
print(f"flux doubled, one-molecule: S ratio {single_high/single_low:.3f}")
print(f"lattice Monte Carlo: S = {mc_found:.4f}")
print(f"  theory with correlations: S = {mc_theory[2]:.4f}")
print(f"  theory without correlations: S = {mc_plain:.4f}")
print(f"  correlation factor phi = {mc_theory[1]:.3f}")
print("EXAMPLE INPUTS (rough regime, chosen kinetics)")
print(f"temperature {temperature:.0f} K, kT = {k_b*temperature:.5f} eV")
print(f"attempt rate {attempt:.1e} 1/s")
print(f"barriers: desorption {e_desorb} eV, hopping {e_hop} eV")
print(f"lattice constant {lattice_constant} nm")
print(f"site area {site_area:.4f} nm2")
print(f"growth {growth_rate} ML/s, Ga flux {ga_flux:.3f} /(nm2 s)")
print("EXAMPLE RESULTS WITHOUT CORRELATIONS")
print(f"k_d = {k_d:.3e} 1/s, hop rate = {hop:.3e} 1/s")
print(f"k_r = {k_r:.3e} nm2/s")
print(f"flux at u=1 (S=1/4): {k_d**2/k_r:.4f} /(nm2 s)")
print(f"least As4 flux {j_min:.3f} /(nm2 s)")
print(f"  equivalent pressure (300 K gas) {pressure_torr(j_min):.2e} Torr")
print(f"  floor J_Ga/2 = {ga_flux/2:.3f} /(nm2 s)")
print(f"  u there {k_r*j_min/k_d**2:.2f}, peak S = {s_peak:.4f}")
print(f"  precursor density {n_peak:.3e} /nm2")
print(f"  precursor lifetime {lifetime:.3e} s")
print("CURVE: J /(nm2 s), u, S Ga-covered, S with phi, S at 1 ML/s")
for flux in (0.001, 0.01, 0.1, 1.0, 3.0, 10.0, 30.0):
    u = k_r * flux / k_d ** 2
    plain = sticking(u)
    corr = correlated_state(flux, k_d, hop, site_area)[2]
    grown = min(plain, ga_flux / (4 * flux))
    print(f"{flux:7.3f} {u:9.4f} {plain:.4f} {corr:.4f} {grown:.4f}")
print("NEGLECTED EFFECTS AT THE LEAST FLUX")
print(f"correlations: phi = {phi_corr:.3f}, peak S = {s_corr:.4f}")
print(f"  least flux {j_corr:.3f} /(nm2 s), {100*(j_corr/j_min-1):+.1f} %")
print(f"  equivalent pressure {pressure_torr(j_corr):.2e} Torr")
print(f"10 K hotter, no correlations: least flux {100*(j_hot/j_min-1):+.2f} %")
print(f"As loss {as_loss} ML/s (assumed): {100*(j_loss/j_min-1):+.1f} %")
print(f"fraction of sites blocked (with phi) {n_corr*site_area:.2e}")
print(f"diffusion length (without phi) {diffusion_length:.0f} nm")
print(f"terrace width at 0.1 degree miscut {terrace:.0f} nm")
print("BINDING DEMANDED BY THE MECHANISM, WITHOUT CORRELATIONS")
print(f"desorption barrier for S=1/4 at least flux: {needed:.3f} eV")
print(f"S with a 0.4 eV barrier, same flux: {s_weak:.1e}")
print("all tests passed")
```

Output:

```
TESTS ON MODEL SYSTEMS
recapture q=0.0, u=1e4: S=0.4964, limit 0.5000
recapture q=0.5, u=1e4: S=0.6611, limit 0.6667
recapture q=1.0, u=1e4: S=0.9896, limit 1.0000
flux doubled, pair reaction: S ratio 1.992
flux doubled, one-molecule: S ratio 1.000
lattice Monte Carlo: S = 0.1924
  theory with correlations: S = 0.1899
  theory without correlations: S = 0.2500
  correlation factor phi = 0.493
EXAMPLE INPUTS (rough regime, chosen kinetics)
temperature 850 K, kT = 0.07325 eV
attempt rate 1.0e+13 1/s
barriers: desorption 1.4 eV, hopping 0.3 eV
lattice constant 0.565 nm
site area 0.1596 nm2
growth 1.0 ML/s, Ga flux 6.265 /(nm2 s)
EXAMPLE RESULTS WITHOUT CORRELATIONS
k_d = 5.003e+04 1/s, hop rate = 1.664e+11 1/s
k_r = 2.657e+10 nm2/s
flux at u=1 (S=1/4): 0.0942 /(nm2 s)
least As4 flux 3.517 /(nm2 s)
  equivalent pressure (300 K gas) 3.00e-06 Torr
  floor J_Ga/2 = 3.133 /(nm2 s)
  u there 37.33, peak S = 0.4454
  precursor density 7.678e-06 /nm2
  precursor lifetime 2.183e-06 s
CURVE: J /(nm2 s), u, S Ga-covered, S with phi, S at 1 ML/s
  0.001    0.0106 0.0102 0.0019 0.0102
  0.010    0.1062 0.0762 0.0182 0.0762
  0.100    1.0616 0.2550 0.1165 0.2550
  1.000   10.6156 0.4026 0.3072 0.4026
  3.000   31.8468 0.4412 0.3782 0.4412
 10.000  106.1558 0.4668 0.4302 0.1566
 30.000  318.4675 0.4806 0.4591 0.0522
NEGLECTED EFFECTS AT THE LEAST FLUX
correlations: phi = 0.202, peak S = 0.3928
  least flux 3.987 /(nm2 s), +13.4 %
  equivalent pressure 3.40e-06 Torr
10 K hotter, no correlations: least flux +2.40 %
As loss 0.1 ML/s (assumed): +9.4 %
fraction of sites blocked (with phi) 2.73e-06
diffusion length (without phi) 120 nm
terrace width at 0.1 degree miscut 162 nm
BINDING DEMANDED BY THE MECHANISM, WITHOUT CORRELATIONS
desorption barrier for S=1/4 at least flux: 1.267 eV
S with a 0.4 eV barrier, same flux: 5.2e-11
all tests passed
```
